# Nyquist dephasing time of a two-dimensional oxide film at 4 K: verification in Python

```python
"""Nyquist dephasing in a two-dimensional disordered film.
Result under test (Altshuler-Aronov-Khmelnitsky, AAK):
    1/tau = (kB T/hbar) (r/2 pi) ln(pi/r),   r = e^2 R/hbar,
R = sheet resistance, T = temperature. It is compared with the phase
exponent F(t) of time-reversed closed diffusive paths in Nyquist noise.
theta = kB T t/hbar is the dimensionless time; F = (r/2 pi) J(theta).
w(x) is the Pauli-limited noise spectrum, x = hbar omega/(kB T), and
W(s) is its Fourier transform, s in units of hbar/(kB T).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu
from scipy.special import zeta

e, hbar, kB, me = sc.e, sc.hbar, sc.k, sc.m_e
gamma = np.euler_gamma


def aak_time(R, T):
    r = e**2 * R / hbar
    return 1 / (kB * T / hbar * r / (2 * np.pi) * np.log(np.pi / r))


def w(x):
    return 1.0 if abs(x) < 1e-6 else (x / 2)**2 / np.sinh(x / 2)**2


def W(s):
    y = np.minimum(np.pi * np.abs(np.asarray(s, dtype=float)), 300.0)
    z = np.maximum(y, 0.01)
    full = (z / np.tanh(z) - 1) / np.sinh(z)**2
    return np.pi * np.where(y < 0.01, 1 / 3 - 2 * y**2 / 15, full)


def J(theta):
    def integrand(s):
        return float(W(s)) * (np.log(theta / s) - 2 * (1 - s / theta))
    return 2 * theta * quad(integrand, 0, min(theta, 12.0), limit=200)[0]


def theta_unit_exponent(r):
    return brentq(lambda th: J(th) - 2 * np.pi / r, 0.5, 1000)


# Johnson noise of a resistor lattice: sum over independent bond sources.
n = 241
main = np.full(n, 2.0)
main[[0, -1]] = 1.0
chain = diags([-np.ones(n - 1), main, -np.ones(n - 1)], [-1, 0, 1])
lap = (kron(chain, identity(n)) + kron(identity(n), chain)).tocsc()
solver = splu(lap[:-1, :-1].tocsc(), permc_spec="MMD_AT_PLUS_A")


def lattice_noise(distance):
    source = np.zeros((n, n))
    c = n // 2
    source[c, c - distance // 2] = 1
    source[c, c + distance // 2] = -1
    v = np.append(solver.solve(source.ravel()[:-1]), 0.0).reshape(n, n)
    return np.sum(np.diff(v, axis=0)**2) + np.sum(np.diff(v, axis=1)**2)


noise_step = lattice_noise(12) - lattice_noise(6)
noise_log = np.log(2) / np.pi
assert abs(noise_step / noise_log - 1) < 0.025  # finite lattice and spacing

# Pauli blocking: thermal average over the electron energy.
for x in (0.3, 1.7, 5.0):
    average = quad(lambda en: (1 / np.tanh(x / 2) + np.tanh((en - x) / 2))
                   / (4 * np.cosh(en / 2)**2), -60, 60, points=[0, x],
                   limit=300)[0]
    assert abs(x / 2 * average - w(x)) < 1e-7

# Fourier transform of the spectrum.
for s in (0.1, 0.4, 1.0):
    direct = quad(lambda x: w(x) * np.cos(x * s), 0, 80, limit=300)[0] / np.pi
    assert abs(direct - float(W(s))) < 1e-7

# Momentum integral of the self-minus-cross term for Gaussian distances.
a, b = 0.7, 3.1
mom = quad(lambda q: (np.exp(-a * q * q) - np.exp(-b * q * q)) / q
           / (2 * np.pi), 1e-9, 15, limit=200)[0]
assert abs(mom - np.log(b / a) / (4 * np.pi)) < 1e-8

# Long-time law of the phase exponent.
for th in (100.0, 1000.0):
    assert abs(J(th) / (th * (np.log(th) + gamma - 1)) - 1) < 0.3 / th**0.5 / 3

# Main evaluation.
R, T = 2000.0, 4.0
r = e**2 * R / hbar
thermal_rate = kB * T / hbar
tau = aak_time(R, T)
theta1 = theta_unit_exponent(r)
tau_F = theta1 / thermal_rate
assert abs(tau * 1e12 - 13) < 0.5
assert abs(tau_F / tau - 1) < 0.3

# Simulated closed random walks at the time where F should equal one.
rng = np.random.default_rng(7)
M, paths = 400, 1500
grid = np.arange(M + 1) / M
t1, t2 = grid[1::2], grid[0::2]
weight = W(theta1 * (t1[:, None] - t2[None, :])) * (2 * theta1 / M)**2
weight[:, [0, -1]] *= 0.5
F_paths = np.empty(paths)
for k in range(paths):
    walk = np.vstack([np.zeros(2), np.cumsum(
        rng.normal(size=(M, 2)), axis=0)]) / np.sqrt(M)
    bridge = walk - grid[:, None] * walk[-1]
    p, q = bridge[1::2], bridge[0::2]
    log_d = 0.5 * np.log((p[:, :1] - q[:, 0])**2 + (p[:, 1:] - q[:, 1])**2)
    F_paths[k] = r / np.pi * np.sum(weight * (log_d[:, ::-1] - log_d))
F_mc = F_paths.mean()
F_err = F_paths.std() / np.sqrt(paths)
assert abs(F_mc - 1) < 0.03 + 4 * F_err  # time-grid bias plus sampling error
F_eff = -np.log(np.mean(np.exp(-F_paths)))

# Exponential time with the same zero-field weak-localization integral.
u = np.linspace(np.log(0.05), np.log(200), 300)
decay = np.exp([-r / (2 * np.pi) * J(np.exp(v)) for v in u])
area = np.sum((decay[1:] + decay[:-1]) / 2 * np.diff(u))
tau_WL = np.exp(gamma + area + u[0]) / thermal_rate
assert 1 / 1.6 < tau_WL / tau < 1.6

# The closed form and F = 1 merge, slowly, in the good-metal limit.
ratios = []
for small in (1e-2, 1e-6, 1e-20, 1e-60):
    target = np.log(2 * np.pi / small)
    lx = brentq(lambda v: v + np.log(v + gamma - 1) - target, 1, 500)
    log_aak = target - np.log(np.log(np.pi / small))
    ratios.append(np.exp(lx - log_aak))
assert np.all(np.diff(ratios) < 0) and abs(ratios[-1] - 1) < 0.05

# Sheet resistance at which the closed-form rate peaks.
R_zero = np.pi * hbar / e**2
peak = minimize_scalar(lambda v: -1e-10 / aak_time(v, T),
                       bounds=(500, 12000), method="bounded").x
assert abs(peak / (R_zero / np.e) - 1) < 1e-3

# Film: rough typical values for degenerate amorphous indium zinc oxide.
d, dens, mass = 10e-9, 1e26, 0.3 * me
sigma3 = 1 / (R * d)
mobility = sigma3 / (dens * e)
kF = (3 * np.pi**2 * dens)**(1 / 3)
EF = (hbar * kF)**2 / (2 * mass)
tau_el = mobility * mass / e
mfp = hbar * kF / mass * tau_el
D = hbar * kF / mass * mfp / 3
dos = mass * kF / (np.pi**2 * hbar**2)
assert abs(D / (sigma3 / (e**2 * dos)) - 1) < 1e-9
L_phi, L_T = np.sqrt(D * tau), np.sqrt(D / thermal_rate)
B_phi = hbar / (4 * e * D * tau)
assert mfp < d < L_T < L_phi

# Neglected effects.
transverse = D * (np.pi / d)**2 / thermal_rate
eps_r = 2.5
relax = 1 / (R * L_T * 2 * eps_r * sc.epsilon_0)
screen = relax**2 / (thermal_rate**2 + (D / L_T**2 + relax)**2)
rate_ee = (kB * T)**2 / (hbar * EF)
Xi, rho_m, vs = 5 * e, 6500.0, 4000.0
phonon_int = quad(lambda x: x**3 / (2 * np.sinh(x / 2)**2), 1e-8, 80)[0]
assert abs(phonon_int - 12 * zeta(3)) < 1e-6
q_T = kB * T / (hbar * vs)
rate_ph = (Xi**2 * mass * q_T**3 * phonon_int
           / (4 * np.pi * rho_m * vs * hbar**2 * kF))
unit_corr = r / (2 * np.pi**2)
wl_corr = unit_corr * np.log(tau / tau_el)
int_corr = unit_corr * np.log(1 / (thermal_rate * tau_el))
assert max(rate_ee, rate_ph) * tau < 0.1 and transverse > 10

print(f"Sheet resistance R = {R/1e3:.1f} kohm")
print(f"Temperature T = {T:.1f} K")
print(f"r = e^2 R/hbar = {r:.4f}")
print(f"r/(2 pi) = {r/(2*np.pi):.5f}")
print(f"ln(pi/r) = {np.log(np.pi/r):.4f}")
print(f"kB T/hbar = {thermal_rate:.4e} 1/s")
print(f"AAK dephasing rate = {1/tau:.3e} 1/s")
print(f"AAK dephasing time = {tau*1e12:.2f} ps")
print(f"theta where F = 1: {theta1:.3f}")
print(f"Time where F = 1: {tau_F*1e12:.2f} ps")
print(f"Weak-localization equivalent time = {tau_WL*1e12:.2f} ps")
print(f"Simulated-path mean F = {F_mc:.3f} +/- {F_err:.3f}")
print(f"-ln of path-averaged exp(-F) = {F_eff:.3f}")
print(f"Lattice noise step / (2 kB T R) = {noise_step:.4f}")
print(f"Logarithmic law for that step = {noise_log:.4f}")
print(f"Time ratio (F=1)/AAK, r=1e-2: {ratios[0]:.3f}")
print(f"Time ratio (F=1)/AAK, r=1e-20: {ratios[2]:.3f}")
print(f"Time ratio (F=1)/AAK, r=1e-60: {ratios[3]:.3f}")
print(f"Closed-form rate peaks at R = {peak/1e3:.2f} kohm")
print(f"Closed-form rate vanishes at R = {R_zero/1e3:.2f} kohm")
for R2 in (1000.0, 4000.0):
    th2 = theta_unit_exponent(e**2 * R2 / hbar) / thermal_rate
    print(f"R = {R2/1e3:.0f} kohm, 4 K: AAK {aak_time(R2, T)*1e12:.2f} ps,"
          f" F=1 {th2*1e12:.2f} ps")
print(f"AAK time at 2 kohm, 2 K = {aak_time(R, 2.0)*1e12:.2f} ps")
print(f"Film thickness = {d*1e9:.0f} nm")
print(f"Electron density = {dens*1e-6:.1e} cm^-3")
print(f"Effective mass = {mass/me:.2f} m_e")
print(f"Mobility = {mobility*1e4:.1f} cm2/Vs")
print(f"Fermi energy = {EF/e:.3f} eV")
print(f"Elastic time = {tau_el*1e15:.2f} fs")
print(f"Mean free path = {mfp*1e9:.2f} nm")
print(f"kF times mean free path = {kF*mfp:.2f}")
print(f"Diffusion constant = {D*1e4:.2f} cm2/s")
print(f"Thermal length = {L_T*1e9:.1f} nm")
print(f"Dephasing length (AAK) = {L_phi*1e9:.1f} nm")
print(f"Dephasing field (AAK) = {B_phi*1e3:.1f} mT")
print(f"Transverse mode rate/(kB T/hbar) = {transverse:.0f}")
print(f"Surrounding relative permittivity = {eps_r:.1f}")
print(f"Noise relative to perfect screening = {screen:.4f}")
print(f"Large-transfer e-e rate / AAK rate = {rate_ee*tau:.4f}")
print(f"Deformation potential = {Xi/e:.1f} eV")
print(f"Mass density = {rho_m/1e3:.1f} g/cm3")
print(f"Sound speed = {vs/1e3:.1f} km/s")
print(f"Thermal phonon q times mean free path = {q_T*mfp:.2f}")
print(f"Phonon rate / AAK rate = {rate_ph*tau:.4f}")
print(f"Weak-localization correction / conductance = {wl_corr:.3f}")
print(f"Interaction correction scale / conductance = {int_corr:.3f}")
print("checks complete")
```

Output:

```
Sheet resistance R = 2.0 kohm
Temperature T = 4.0 K
r = e^2 R/hbar = 0.4868
r/(2 pi) = 0.07748
ln(pi/r) = 1.8646
kB T/hbar = 5.2368e+11 1/s
AAK dephasing rate = 7.566e+10 1/s
AAK dephasing time = 13.22 ps
theta where F = 1: 7.626
Time where F = 1: 14.56 ps
Weak-localization equivalent time = 19.16 ps
Simulated-path mean F = 1.002 +/- 0.008
-ln of path-averaged exp(-F) = 0.955
Lattice noise step / (2 kB T R) = 0.2223
Logarithmic law for that step = 0.2206
Time ratio (F=1)/AAK, r=1e-2: 1.274
Time ratio (F=1)/AAK, r=1e-20: 1.080
Time ratio (F=1)/AAK, r=1e-60: 1.034
Closed-form rate peaks at R = 4.75 kohm
Closed-form rate vanishes at R = 12.91 kohm
R = 1 kohm, 4 K: AAK 19.27 ps, F=1 23.18 ps
R = 4 kohm, 4 K: AAK 10.52 ps, F=1 9.45 ps
AAK time at 2 kohm, 2 K = 26.44 ps
Film thickness = 10 nm
Electron density = 1.0e+20 cm^-3
Effective mass = 0.30 m_e
Mobility = 31.2 cm2/Vs
Fermi energy = 0.262 eV
Elastic time = 5.32 fs
Mean free path = 2.95 nm
kF times mean free path = 4.24
Diffusion constant = 5.45 cm2/s
Thermal length = 32.3 nm
Dephasing length (AAK) = 84.9 nm
Dephasing field (AAK) = 22.9 mT
Transverse mode rate/(kB T/hbar) = 103
Surrounding relative permittivity = 2.5
Noise relative to perfect screening = 0.9970
Large-transfer e-e rate / AAK rate = 0.0091
Deformation potential = 5.0 eV
Mass density = 6.5 g/cm3
Sound speed = 4.0 km/s
Thermal phonon q times mean free path = 0.39
Phonon rate / AAK rate = 0.0144
Weak-localization correction / conductance = 0.193
Interaction correction scale / conductance = 0.145
checks complete
```
